**Absorption of light by undoped free-standing graphene**

The program tests that independent Dirac electrons absorb the fraction $\pi\alpha=e^2/(4\varepsilon_0\hbar c)$, 2.2925 percent, of normally incident light to first order in the fine-structure constant $\alpha$. Here $e$ is the elementary charge, $\varepsilon_0$ the vacuum permittivity, $\hbar$ the reduced Planck constant and $c$ the speed of light. It integrates the time-dependent Dirac equation for a long and a short weak pulse, without the golden rule, and asserts agreement with $\pi\alpha$ within 0.2 percent of its value; both pulses give 2.2921 percent. Further assertions cover the spinor matrix element, the density of pairs, the number of excited pairs, the thermal occupation factor and the sheet optics, the last against a very thin absorbing slab. For a honeycomb lattice band the program asserts the low-energy limit $\pi\alpha$, equal absorption for two polarizations and a quadratic onset of the deviation. With a hopping energy of 3.0 eV, the lattice raises the first-order absorption at 550 nm to 2.45 percent, and the sheet's own radiation lowers this to 2.39 percent. Electron-electron interaction is not included; the printed coupling strength of 2.25 shows that it is not weak.

## Check in Python

```python
"""Absorption of light by undoped free-standing graphene at normal incidence.

Result under test: Dirac electrons H = v sigma.p (spin x valley = 4) absorb
the fraction e^2/(4 eps0 hbar c) = pi*alpha of the incident power, whatever
the frequency and the velocity v, to first order in alpha.
Symbols: E0 peak field, omega angular frequency, C = e v E0/(2 omega) coupling,
D = omega/(2 pi hbar v^2) density of vertical pairs per area and energy,
W = (2 pi/hbar) C^2 D/2 pairs created per area and time.
Sheet optics: amplitude transmission t = 1/(1 + a/2), where a is the sheet
conductivity divided by eps0*c (a = pi*alpha for the Dirac sheet).
"""
import numpy as np
from scipy import constants as const

e, hbar, c, eps0 = const.e, const.hbar, const.c, const.epsilon_0
pi_alpha = np.pi * const.fine_structure
coupling_unit = e**2 / (hbar * eps0 * c)   # converts e^2/hbar to a fraction


# ---- Spinor matrix element by numerical diagonalization ----
for phi in (0.3, 1.1, 2.5, 4.0):
    h = np.array([[0, np.exp(-1j * phi)], [np.exp(1j * phi), 0]])
    states = np.linalg.eigh(h)[1]
    sigma_x = np.array([[0, 1], [1, 0]])
    element = states[:, 1].conj() @ sigma_x @ states[:, 0]
    assert abs(abs(element)**2 - np.sin(phi)**2) < 1e-12

# ---- Pair density of states by counting box states (hbar = v = omega = 1) ----
spacing = 0.001
axis = spacing * np.arange(-600, 601)
pair_energy = 2 * np.hypot(axis[:, None], axis[None, :])
window = 0.1
count = np.sum(np.abs(pair_energy - 1) < window / 2)
counted_density = 4 * count * spacing**2 / (2 * np.pi)**2 / window
assert abs(counted_density * 2 * np.pi - 1) < 5e-3   # lattice-point noise


# ---- Time-dependent Dirac equation, no golden rule (hbar = v = e = omega = 1) ----
def pulse_response(tau, amplitude=1e-3, dt=0.04):
    """Return absorbed energy / integral of E^2, and pairs per area."""
    dk, n_angle = 0.01, 8
    k = (np.arange(200) + 0.5)[:, None] * dk
    phi = (np.arange(n_angle) + 0.5)[None, :] * 2 * np.pi / n_angle
    kx, ky = k * np.cos(phi), k * np.sin(phi)
    phase = np.exp(1j * phi) * np.ones_like(k)
    up = np.ones_like(phase) / np.sqrt(2)
    down = -phase / np.sqrt(2)
    times = np.arange(-6 * tau + dt / 2, 6 * tau, dt)
    envelope = amplitude * np.exp(-times**2 / (2 * tau**2))
    vector_potential = envelope * np.sin(times)
    field = -envelope * (np.cos(times) - times / tau**2 * np.sin(times))
    for a_now in vector_potential:
        hx = kx + a_now
        size = np.hypot(hx, ky)
        cosine = np.cos(size * dt)
        sine = -1j * np.sin(size * dt) / size
        up, down = (cosine * up + sine * (hx - 1j * ky) * down,
                    cosine * down + sine * (hx + 1j * ky) * up)
    excited = np.abs(up + phase.conj() * down)**2 / 2
    weight = 4 * k * dk * (2 * np.pi / n_angle) / (2 * np.pi)**2
    energy = np.sum(2 * k * excited * weight)
    return energy / np.sum(field**2 * dt), np.sum(excited * weight)


amplitude = 1e-3
ratio_long, pairs_long = pulse_response(10.0, amplitude)
ratio_short, _ = pulse_response(3.0, amplitude)
fraction_long = ratio_long * coupling_unit
fraction_short = ratio_short * coupling_unit
# Tolerance: time step and weak saturation, each well below 2e-3.
assert abs(fraction_long / pi_alpha - 1) < 2e-3
assert abs(fraction_short / pi_alpha - 1) < 2e-3
# Golden-rule rate E0^2/8 (omega = 1) integrated over the Gaussian envelope.
pairs_golden = amplitude**2 * 10.0 * np.sqrt(np.pi) / 8
assert abs(pairs_long / pairs_golden - 1) < 2e-3


# ---- Honeycomb lattice band, integrated on its true energy contour ----
bonds = np.array([[0, 1], [np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5]])
dirac_point = np.array([4 * np.pi / (3 * np.sqrt(3)), 0])


def hopping_sum(k_vectors):
    """Sum of bond phases and its gradient, bond length = 1."""
    phases = np.exp(1j * k_vectors @ bonds.T)
    return phases.sum(axis=1), 1j * phases @ bonds


def lattice_fraction(photon_over_t, polarization=0, n_angle=360):
    """First-order absorbed fraction for photon energy in units of hopping."""
    theta = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
    rays = np.column_stack([np.cos(theta), np.sin(theta)])
    low, high = np.zeros(n_angle), np.ones(n_angle)
    for _ in range(50):
        middle = (low + high) / 2
        value = np.abs(hopping_sum(dirac_point + middle[:, None] * rays)[0])
        below = value < photon_over_t / 2
        low, high = np.where(below, middle, low), np.where(below, high, middle)
    radius = (low + high) / 2
    f, grad = hopping_sum(dirac_point + radius[:, None] * rays)
    slope = np.real(f.conj() * np.sum(grad * rays, axis=1)) / np.abs(f)
    ham = np.zeros((n_angle, 2, 2), complex)
    ham[:, 0, 1], ham[:, 1, 0] = -f, -f.conj()
    current = np.zeros_like(ham)
    current[:, 0, 1] = -grad[:, polarization]
    current[:, 1, 0] = -grad[:, polarization].conj()
    states = np.linalg.eigh(ham)[1]
    element = np.einsum('ni,nij,nj->n', states[:, :, 1].conj(), current,
                        states[:, :, 0])
    integral = np.sum(radius * np.abs(element)**2 / (2 * slope))
    integral *= (2 * np.pi / n_angle) / (2 * np.pi)**2
    return 4 * np.pi * coupling_unit * integral / photon_over_t


assert abs(lattice_fraction(0.02) / pi_alpha - 1) < 1e-4
assert abs(lattice_fraction(0.75, 0) / lattice_fraction(0.75, 1) - 1) < 1e-8
excess_small = lattice_fraction(0.1) / pi_alpha - 1
excess_double = lattice_fraction(0.2) / pi_alpha - 1
assert abs(excess_double / excess_small / 4 - 1) < 0.05   # quadratic onset
near_cone = hopping_sum(dirac_point + np.array([[1e-5, 0]]))[0]
assert abs(np.abs(near_cone[0]) / 1e-5 - 1.5) < 1e-4      # hbar v = 1.5 t a


# ---- Sheet optics against a very thin absorbing slab ----
def sheet_optics(a):
    """Transmitted, reflected and absorbed fractions for a = sigma/(eps0 c)."""
    t = 1 / (1 + a / 2)
    return abs(t)**2, abs(t - 1)**2, np.real(a) * abs(t)**2


wavelength = 550e-9
wave_number = 2 * np.pi / wavelength
slab = 1e-12
index = np.sqrt(1 + 1j * pi_alpha / (wave_number * slab))
beta = index * wave_number * slab
m11, m12 = np.cos(beta), -1j * np.sin(beta) / index
m21 = -1j * np.sin(beta) * index
denominator = 2 * m11 + m12 + m21
slab_trans = abs(2 / denominator)**2
slab_refl = abs((m12 - m21) / denominator)**2
trans, refl, absorbed = sheet_optics(pi_alpha)
assert abs(slab_trans - trans) < 1e-6
assert abs(slab_refl / refl - 1) < 1e-3
assert abs((1 - slab_trans - slab_refl) / absorbed - 1) < 1e-4


# ---- Occupation factor ----
def occupation_factor(photon_ev, temperature, fermi_ev=0.0):
    """Filled lower state minus filled upper state."""
    kt = const.k * temperature / e
    lower = 1 / (np.exp((-photon_ev / 2 - fermi_ev) / kt) + 1)
    upper = 1 / (np.exp((photon_ev / 2 - fermi_ev) / kt) + 1)
    return lower - upper


temperature = 300.0
kt_ev = const.k * temperature / e
for photon in (0.05, 0.1, 0.3):
    expected = np.tanh(photon / (4 * kt_ev))
    assert abs(occupation_factor(photon, temperature) - expected) < 1e-12

# ---- Worked example: suspended graphene in green light ----
hopping_ev, bond = 3.0, 0.142e-9
intensity = 1e7                                  # W/m^2
relaxation = 100e-15
fermi_ev = 0.2
omega = 2 * np.pi * c / wavelength
photon_ev = hbar * omega / e
velocity = 1.5 * hopping_ev * e * bond / hbar
k0 = omega / (2 * velocity)
field0 = np.sqrt(2 * intensity / (eps0 * c))
coupling = e * velocity * field0 / (2 * omega)
pair_density = omega / (2 * np.pi * hbar * velocity**2)
rate = 2 * np.pi / hbar * coupling**2 * pair_density / 2
power = hbar * omega * rate
fraction = power / intensity
assert abs(fraction / pi_alpha - 1) < 1e-8
filling = rate * relaxation / (pair_density * hbar / relaxation)
thermal_loss = 2 / (np.exp(photon_ev / (2 * kt_ev)) + 1)
lattice_here = lattice_fraction(photon_ev / hopping_ev)
reactive = sheet_optics(pi_alpha * (1 + 1j))[2]
interaction = e**2 / (4 * np.pi * eps0 * hbar * velocity)

print(f"fine-structure constant: {const.fine_structure:.7f}")
print(f"pi*alpha: {100 * pi_alpha:.4f} %")
print(f"sheet conductivity e^2/(4 hbar): {e**2 / (4 * hbar) * 1e6:.3f} uS")
print("-- tests by independent roads --")
print(f"Dirac equation, long pulse, fraction: {100 * fraction_long:.4f} %")
print(f"Dirac equation, short pulse, fraction: {100 * fraction_short:.4f} %")
print(f"pairs, Dirac equation / golden rule: {pairs_long / pairs_golden:.5f}")
print(f"pair density, counted / formula: {counted_density * 2 * np.pi:.5f}")
print("-- example inputs --")
print(f"wavelength: {wavelength * 1e9:.0f} nm")
print(f"intensity: {intensity * 1e-7:.1f} kW/cm2")
print(f"hopping energy (rough): {hopping_ev:.1f} eV")
print(f"bond length (rough): {bond * 1e9:.3f} nm")
print("-- example chain --")
print(f"photon energy: {photon_ev:.4f} eV")
print(f"angular frequency: {omega:.4e} 1/s")
print(f"Dirac velocity: {velocity:.4e} m/s")
print(f"resonant wave number k0: {k0 * 1e-9:.4f} 1/nm")
print(f"k0 times bond length: {k0 * bond:.4f}")
print(f"peak field: {field0 * 1e-8:.4e} MV/cm")
print(f"coupling C: {coupling / e:.4e} eV")
print(f"pair density of states D: {pair_density * e * 1e-18:.4f} 1/(eV nm2)")
print(f"pair creation rate W: {rate * 1e-4:.4e} 1/(cm2 s)")
print(f"absorbed power: {power * 1e-4:.3f} W/cm2")
print(f"absorbed fraction, first order: {100 * fraction:.4f} %")
print("-- with the sheet's own radiation --")
print(f"transmitted: {100 * trans:.4f} %")
print(f"reflected: {100 * refl:.5f} %")
print(f"absorbed: {100 * absorbed:.4f} %")
print(f"absorbed if reactive part equals sigma0: {100 * reactive:.4f} %")
print("-- lattice band, first-order fraction --")
for energy in (0.5, 1.0, 1.5, 3.0):
    value = lattice_fraction(energy / hopping_ev)
    print(f"at {energy:.1f} eV: {100 * value:.4f} %")
print(f"at 550 nm: {100 * lattice_here:.4f} %")
print(f"excess over pi*alpha at 550 nm: {100 * (lattice_here / pi_alpha - 1):.2f} %")
print(f"550 nm, lattice and own radiation: {100 * sheet_optics(lattice_here)[2]:.4f} %")
print("-- temperature, doping, filling, interaction --")
print(f"temperature: {temperature:.0f} K, kT: {kt_ev:.5f} eV")
print(f"thermal loss of absorption at 550 nm: {thermal_loss:.1e}")
print(f"occupation factor at 0.1 eV, undoped: {occupation_factor(0.1, temperature):.4f}")
print(f"doping level (rough): {fermi_ev:.1f} eV, threshold: {2 * fermi_ev:.1f} eV")
print(f"factor at 0.3 eV, doped: {occupation_factor(0.3, temperature, fermi_ev):.4f}")
doped_loss = 1 - occupation_factor(photon_ev, temperature, fermi_ev)
print(f"doped loss at 550 nm below 1e-12: {doped_loss < 1e-12}")
print(f"relaxation time (rough): {relaxation * 1e15:.0f} fs")
print(f"filling of final states: {filling:.1e}")
print(f"interaction coupling e^2/(4 pi eps0 hbar v): {interaction:.2f}")
print("all tests passed")
```

Output:

```
fine-structure constant: 0.0072974
pi*alpha: 2.2925 %
sheet conductivity e^2/(4 hbar): 60.853 uS
-- tests by independent roads --
Dirac equation, long pulse, fraction: 2.2921 %
Dirac equation, short pulse, fraction: 2.2921 %
pairs, Dirac equation / golden rule: 0.99982
pair density, counted / formula: 0.99985
-- example inputs --
wavelength: 550 nm
intensity: 1.0 kW/cm2
hopping energy (rough): 3.0 eV
bond length (rough): 0.142 nm
-- example chain --
photon energy: 2.2543 eV
angular frequency: 3.4248e+15 1/s
Dirac velocity: 9.7081e+05 m/s
resonant wave number k0: 1.7639 1/nm
k0 times bond length: 0.2505
peak field: 8.6802e-04 MV/cm
coupling C: 1.2303e-05 eV
pair density of states D: 0.8787 1/(eV nm2)
pair creation rate W: 6.3475e+19 1/(cm2 s)
absorbed power: 22.925 W/cm2
absorbed fraction, first order: 2.2925 %
-- with the sheet's own radiation --
transmitted: 97.7463 %
reflected: 0.01284 %
absorbed: 2.2409 %
absorbed if reactive part equals sigma0: 2.2406 %
-- lattice band, first-order fraction --
at 0.5 eV: 2.2996 %
at 1.0 eV: 2.3213 %
at 1.5 eV: 2.3588 %
at 3.0 eV: 2.5950 %
at 550 nm: 2.4502 %
excess over pi*alpha at 550 nm: 6.88 %
550 nm, lattice and own radiation: 2.3912 %
-- temperature, doping, filling, interaction --
temperature: 300 K, kT: 0.02585 eV
thermal loss of absorption at 550 nm: 2.3e-19
occupation factor at 0.1 eV, undoped: 0.7474
doping level (rough): 0.2 eV, threshold: 0.4 eV
factor at 0.3 eV, doped: 0.1263
doped loss at 550 nm below 1e-12: True
relaxation time (rough): 100 fs
filling of final states: 1.1e-05
interaction coupling e^2/(4 pi eps0 hbar v): 2.25
all tests passed
```
